# The kT/e Shift in Schottky Capacitance Plots: test program

```python
"""
Result under test: for a Schottky contact on a uniformly doped n-type
semiconductor, the mobile-electron tail at the depletion edge gives
    1/C^2 = 2 (Vbi - V - kT/e) / (e eps N)      when Vbi - V >> kT/e,
so the extrapolated intercept is Vbi - kT/e and the slope is unchanged.
Symbols: C capacitance per area, V bias (forward positive), Vbi built-in
potential, N net ionised donor density, eps permittivity, Vt = kT/e,
LD = sqrt(eps Vt/(e N)) Debye length, u = band bending / Vt.
Scaled Poisson equation (lengths in LD): u'' = 1 - exp(-u).
The reference side solves this equation on a grid, integrates the charge
and differentiates it numerically.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# ---------- round model parameters (SI inside the program) ----------
T = 300.0
N = 1e23                 # m^-3
eps_r = 12.0
mass = 0.34              # effective mass / electron mass
barrier = 0.80           # eV
film = 300e-9            # m
mobility = 10e-4         # m^2/(V s)
breakdown = 1e8          # V/m, rough scale only
e, kB, hbar = sc.e, sc.k, sc.hbar
eps = eps_r * sc.epsilon_0
Vt = kB * T / e
LD = np.sqrt(eps * Vt / (e * N))
Nc = 2 * (mass * sc.m_e * kB * T / (2 * np.pi * hbar**2))**1.5
fermi_depth = Vt * np.log(Nc / N)        # (Ec - EF)/e in the bulk
Vbi = barrier - fermi_depth

# ---------- numerical solution of the nonlinear Poisson equation ----------
x = np.linspace(0.0, 36.0, 7201)
h = x[1] - x[0]


def layer_charge(us):
    """Net charge per area in units e N LD for surface bending us."""
    width = np.sqrt(2 * max(us, 0.0))
    u = 0.5 * np.maximum(width - x, 0.0)**2
    u[0] = us
    for _ in range(40):
        tail = np.exp(-u[1:-1])
        residual = (u[:-2] - 2 * u[1:-1] + u[2:]) / h**2 - 1 + tail
        bands = np.full((3, len(tail)), 1 / h**2)
        bands[1] = -2 / h**2 - tail
        step = solve_banded((1, 1), bands, -residual)
        u[1:-1] += step
        if np.max(np.abs(step)) < 1e-8:
            return trapezoid(1 - np.exp(-u), x)
    raise RuntimeError("Newton iteration did not converge")


def scaled_capacitance(charge, us, d=0.05):
    """dQ/d(psi) in units eps/LD by central difference."""
    return (charge(us + d) - charge(us - d)) / (2 * d)


def g_formula(u):
    return (u - 1 + mp.exp(-u)) / (1 - mp.exp(-u))**2


# closed form against the grid solution, including weak depletion
for u_test in (1.0, 3.0, 6.0, 15.0):
    g_grid = 0.5 / scaled_capacitance(layer_charge, u_test)**2
    assert abs(g_grid / float(g_formula(u_test)) - 1) < 1e-3
c_flat = scaled_capacitance(layer_charge, 0.0)
assert abs(c_flat - 1) < 1e-3            # flat band: C = eps/LD

# ---------- simulated measurement and straight-line fit ----------
V = np.linspace(-1.0, 0.0, 11)
us_all = (Vbi - V) / Vt
C = eps / LD * np.array([scaled_capacitance(layer_charge, s) for s in us_all])
slope, offset = np.polyfit(V, 1 / C**2, 1)
V_int = -offset / slope
slope_sharp = -2 / (e * eps * N)
assert abs(V_int - (Vbi - Vt)) < 2e-5
assert abs(slope / slope_sharp - 1) < 1e-4
N_fit = -2 / (e * eps * slope)
barrier_naive = V_int + fermi_depth
barrier_fit = barrier_naive + Vt
assert abs(barrier_fit - barrier) < 2e-5

# ---------- shift from a tangent at finite bending ----------
mp.mp.dps = 40


def tangent_shift(u):
    u = mp.mpf(u)
    return u - g_formula(u) / mp.diff(g_formula, u)


u_big = mp.mpf(20)
lead_g = (2 * u_big - 1) * mp.exp(-u_big)
assert abs((g_formula(u_big) - u_big + 1) / lead_g - 1) < 1e-4
lead_t = (2 * u_big**2 - 3 * u_big + 2) * mp.exp(-u_big)
assert abs((1 - tangent_shift(u_big)) / lead_t - 1) < 1e-4

# ---------- electrons beyond the Boltzmann tail at reverse bias ----------
vr = 1.0 / Vt
us = Vbi / Vt + vr
ug = np.geomspace(1e-3, us, 20001)
field = np.sqrt(2 * (ug + np.expm1(-ug)))
resist = cumulative_trapezoid(np.exp(ug) / field, ug, initial=0)
excess = np.exp(-ug) * np.expm1(vr) * resist / resist[-1]
assert excess.max() < 1e-8

# ---------- Fermi statistics: shift = electron pressure/(e N) ----------
s = np.linspace(0, 9, 901)


def fermi_density(eta):
    """Electron density / Nc."""
    occ = 1 / (1 + np.exp(s**2 - np.asarray(eta)[..., None]))
    return 4 / np.sqrt(np.pi) * trapezoid(s**2 * occ, s, axis=-1)


def fermi_pressure(eta):
    """Electron pressure / (Nc kT) from the kinetic energy."""
    occ = 1 / (1 + np.exp(s**2 - eta))
    return 8 / (3 * np.sqrt(np.pi)) * trapezoid(s**4 * occ, s)


def fermi_shift(ratio):
    eta = brentq(lambda t: float(fermi_density(t)) - ratio, -15, 5)
    bend = np.linspace(0, 40, 4001)
    from_tail = trapezoid(fermi_density(eta - bend), bend) / ratio
    assert abs(from_tail / (fermi_pressure(eta) / ratio) - 1) < 5e-5
    return from_tail


shift_fermi = fermi_shift(N / Nc)
assert abs(shift_fermi - 1 - N / Nc / 2**2.5) < 1e-4
shift_fermi_Nc = fermi_shift(1.0)

# ---------- band-tail states in equilibrium with the band ----------
g_tail, E_tail = 1e26, 0.015             # m^-3 eV^-1 and eV, rough
depth = np.linspace(0, 0.5, 1001)


def tail_density(eta):
    occ = 1 / (1 + np.exp(-depth / Vt - np.asarray(eta)[..., None]))
    return g_tail * trapezoid(np.exp(-depth / E_tail) * occ, depth, axis=-1)


def all_electrons(eta):
    return Nc * fermi_density(eta) + tail_density(eta)


eta_t = brentq(lambda t: float(all_electrons(t)) - N, -15, 0)
tail_fraction = float(tail_density(eta_t)) / N
bend = np.linspace(0, 30, 1501)
shift_tail = trapezoid(all_electrons(eta_t - bend), bend) / N
assert 1 < shift_tail < 1.1

# ---------- deep level that follows the measuring signal ----------
r_deep, psi_deep = 0.10, 0.30            # density / N, bending in V
ut = psi_deep / Vt


def deep_charge(us):
    def rho(u):
        filled = 1 / (1 + np.exp(u - ut))
        return 1 - np.exp(-u) + r_deep * (1 / (1 + np.exp(-ut)) - filled)
    area = quad(rho, 0, us, points=[ut], epsabs=1e-11, epsrel=1e-12,
                limit=300)[0]
    return np.sqrt(2 * area)


C_deep = eps / LD * np.array(
    [scaled_capacitance(deep_charge, q) for q in us_all])
slope_d, offset_d = np.polyfit(V, 1 / C_deep**2, 1)
shift_deep = Vbi + offset_d / slope_d
assert abs(shift_deep - (Vt + r_deep * psi_deep) / (1 + r_deep)) < 1e-4
assert abs(slope_d / slope_sharp * (1 + r_deep) - 1) < 1e-3

# ---------- sizes of other neglected effects ----------
F0 = np.sqrt(2 * e * N * (Vbi - Vt) / eps)
F1 = np.sqrt(2 * e * N * (Vbi + 1 - Vt) / eps)
image = np.sqrt(e * F0 / (4 * np.pi * eps))
E00 = hbar / 2 * np.sqrt(N / (mass * sc.m_e * eps))     # in volts
W0, W1 = eps / C[-1], eps / C[0]
W0_sharp = np.sqrt(2 * eps * Vbi / (e * N))
omega_RC = 2e6 * np.pi * (film - W0) / (e * N * mobility) * C[-1]
spacing = N**(-1 / 3)
coulomb = e / (4 * np.pi * eps * spacing)

# ---------- printed numbers ----------
print(f"temperature {T:.0f} K; kT/e = {Vt*1e3:.2f} mV")
print(f"net donor density {N*1e-6:.1e} cm^-3")
print(f"relative permittivity {eps_r:.0f}; mass ratio {mass:.2f}")
print(f"barrier {barrier:.2f} eV; film thickness {film*1e9:.0f} nm")
print(f"band density of states Nc = {Nc*1e-6:.3e} cm^-3")
print(f"bulk Ec - EF = {fermi_depth:.4f} eV")
print(f"built-in potential Vbi = {Vbi:.4f} V")
print(f"Debye length = {LD*1e9:.2f} nm")
print("grid solution: V (V), C (uF/cm2), 1/C^2 (cm4/uF2)")
for i in (10, 5, 0):
    c = C[i] * 100
    print(f"  {V[i]:5.2f}  {c:.5f}  {1/c**2:.2f}")
print(f"fitted slope = {slope*1e-4:.3f} cm4/(uF2 V)")
print(f"sharp-edge slope = {slope_sharp*1e-4:.3f} cm4/(uF2 V)")
print(f"fitted intercept = {V_int:.4f} V")
print(f"Vbi - intercept = {(Vbi-V_int)*1e3:.2f} mV")
print(f"donor density from slope = {N_fit*1e-6:.4e} cm^-3")
print(f"barrier without kT/e term = {barrier_naive:.4f} eV")
print(f"barrier with kT/e term = {barrier_fit:.4f} eV")
print(f"current overestimate = {np.exp((barrier-barrier_naive)/Vt):.3f} x")
print(f"eps/C at 0 V = {W0*1e9:.2f} nm; sharp edge {W0_sharp*1e9:.2f} nm")
print(f"flat-band C/(eps/LD) from grid = {c_flat:.4f}")
print("tangent at bending u (kT/e): shift (kT/e)")
for u_show in (4, 6, 8, 10, 15):
    print(f"  {u_show:2d}  {float(tangent_shift(u_show)):.4f}")
print(f"excess electrons at -1 V, max n/N = {excess.max():.1e}")
print(f"Fermi statistics: shift = {shift_fermi:.4f} kT/e")
print(f"same at N = Nc: shift = {shift_fermi_Nc:.4f} kT/e")
print(f"band tail: {g_tail*1e-6:.0e} cm^-3/eV, width {E_tail*1e3:.0f} meV")
print(f"  electrons held in tail = {tail_fraction*100:.1f} %")
print(f"  shift with band tail = {shift_tail:.4f} kT/e")
print(f"deep level: {r_deep:.2f} N, emptied at {psi_deep:.2f} V bending")
print(f"  shift with deep level = {shift_deep*1e3:.2f} mV")
print(f"  slope / sharp-edge slope = {slope_d/slope_sharp:.4f}")
print(f"image-force lowering at 0 V = {image*1e3:.1f} meV")
print(f"tunnelling energy E00 = {E00*1e3:.2f} meV")
print(f"peak field: 0 V {F0*1e-8:.3f}, -1 V {F1*1e-8:.3f} MV/cm")
print(f"rough breakdown scale = {breakdown*1e-8:.0f} MV/cm")
print(f"eps/C at -1 V = {W1*1e9:.1f} nm")
print(f"neutral film left at -1 V = {(film-W1)/LD:.1f} Debye lengths")
print(f"mobility {mobility*1e4:.0f} cm2/Vs: omega R C at 1 MHz {omega_RC:.1e}")
print(f"mean donor spacing = {spacing*1e9:.1f} nm")
print(f"Coulomb energy at that spacing = {coulomb*1e3:.2f} meV")
print(f"shift at 400 K = {kB*400/e*1e3:.2f} mV")
print("tests ok")
```

Printed output:

```
temperature 300 K; kT/e = 25.85 mV
net donor density 1.0e+17 cm^-3
relative permittivity 12; mass ratio 0.34
barrier 0.80 eV; film thickness 300 nm
band density of states Nc = 4.975e+18 cm^-3
bulk Ec - EF = 0.1010 eV
built-in potential Vbi = 0.6990 V
Debye length = 13.09 nm
grid solution: V (V), C (uF/cm2), 1/C^2 (cm4/uF2)
   0.00  0.11245  79.09
  -0.50  0.08518  137.83
  -1.00  0.07132  196.57
fitted slope = -117.487 cm4/(uF2 V)
sharp-edge slope = -117.487 cm4/(uF2 V)
fitted intercept = 0.6731 V
Vbi - intercept = 25.85 mV
donor density from slope = 1.0000e+17 cm^-3
barrier without kT/e term = 0.7741 eV
barrier with kT/e term = 0.8000 eV
current overestimate = 2.718 x
eps/C at 0 V = 94.49 nm; sharp edge 96.29 nm
flat-band C/(eps/LD) from grid = 1.0001
tangent at bending u (kT/e): shift (kT/e)
   4  0.5269
   6  0.8569
   8  0.9642
  10  0.9922
  15  0.9999
excess electrons at -1 V, max n/N = 9.3e-11
Fermi statistics: shift = 1.0036 kT/e
same at N = Nc: shift = 1.1736 kT/e
band tail: 1e+20 cm^-3/eV, width 15 meV
  electrons held in tail = 39.6 %
  shift with band tail = 1.0169 kT/e
deep level: 0.10 N, emptied at 0.30 V bending
  shift with deep level = 50.78 mV
  slope / sharp-edge slope = 0.9091
image-force lowering at 0 V = 41.3 meV
tunnelling energy E00 = 2.91 meV
peak field: 0 V 0.142, -1 V 0.225 MV/cm
rough breakdown scale = 1 MV/cm
eps/C at -1 V = 149.0 nm
neutral film left at -1 V = 11.5 Debye lengths
mobility 10 cm2/Vs: omega R C at 1 MHz 9.1e-05
mean donor spacing = 21.5 nm
Coulomb energy at that spacing = 5.57 meV
shift at 400 K = 34.47 mV
tests ok
```
